# Climbing-Image Nudged Elastic Bands: Choosing Settings for a Defect Hop: verification in Python

```python
"""Climbing-image nudged elastic band for a defect hop in two dimensions.

Result under test: for
  V(x,y) = A(s^2-1)^2 + B(s-s^3/3) + 2B/3 + K/2 [y-h(1-s^2)]^2, s=x/a,
the exact forward barrier is A(1+b)^3(3-b)/3 with b=B/(4A), and a converged
climbing image finds it, while a plain elastic band in general does not.
x, y: defect coordinates (nm); A, B: energies (eV); K: valley stiffness
(eV/nm^2); a: half hop distance (nm); h: bow of the valley (nm).
Energies are measured from the initial well at (-a,0).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.ndimage import label

A, B, K = 2.3, 0.3, 2000.0
a, h = 0.096, 0.050
mass_number, celsius = 16.0, 450.0
start, finish = np.array([-a, 0.0]), np.array([a, 0.0])


def energy(p):
    s = p[..., 0] / a
    off = p[..., 1] - h * (1 - s**2)
    return A*(s*s - 1)**2 + B*(s - s**3/3) + 2*B/3 + K*off**2/2


def gradient(p):
    s = p[..., 0] / a
    off = p[..., 1] - h * (1 - s**2)
    gx = (s*s - 1)*(4*A*s - B)/a + K*off*2*h*s/a
    return np.stack([gx, K*off], axis=-1)


def hessian(p, d=1e-5):
    rows = [(gradient(p + d*u) - gradient(p - d*u))/(2*d) for u in np.eye(2)]
    H = np.array(rows)
    return (H + H.T)/2


def barrier_formula(height, tilt):
    b = tilt/(4*height)
    return height*(1 + b)**3*(3 - b)/3


def upwind_tangents(R):
    E = energy(R)
    ahead, behind = R[2:] - R[1:-1], R[1:-1] - R[:-2]
    up, down = E[2:] - E[1:-1], E[1:-1] - E[:-2]
    large = np.maximum(abs(up), abs(down))
    small = np.minimum(abs(up), abs(down))
    next_higher = E[2:] > E[:-2]
    wa = np.where(next_higher, large, small)
    wb = np.where(next_higher, small, large)
    rising, falling = (up > 0) & (down > 0), (up < 0) & (down < 0)
    wa = np.where(rising, 1.0, np.where(falling, 0.0, wa))
    wb = np.where(rising, 0.0, np.where(falling, 1.0, wb))
    t = wa[:, None]*ahead + wb[:, None]*behind
    return t/np.sqrt((t*t).sum(1))[:, None]


def band_force(R, k, project_true, project_spring, climber):
    G = gradient(R[1:-1])
    spring = k*(R[2:] - 2*R[1:-1] + R[:-2])
    if not (project_true or project_spring):
        return -G + spring
    t = upwind_tangents(R)
    along = (G*t).sum(1)
    force = -G
    if project_true:
        force = force + along[:, None]*t
    if project_spring:
        links = np.sqrt(((R[1:] - R[:-1])**2).sum(1))
        spring = (k*(links[1:] - links[:-1]))[:, None]*t
    force = force + spring
    if climber is not None:
        force[climber] = -G[climber] + 2*along[climber]*t[climber]
    return force


def relax(R, k, step, project_true=True, project_spring=True, climber=None):
    R = R.copy()
    for count in range(150000):
        F = band_force(R, k, project_true, project_spring, climber)
        if abs(F).max() < 1e-6:
            return R, count
        R[1:-1] += step*F
    raise AssertionError("band did not converge")


def straight_band(n):
    return start + np.linspace(0, 1, n + 2)[:, None]*(finish - start)


def link_lengths(R):
    return np.linalg.norm(np.diff(R, axis=0), axis=1)


def polyline_maximum(R):
    f = np.linspace(0, 1, 401)[:, None, None]
    return energy(R[:-1] + f*(R[1:] - R[:-1])).max()


def floor_offset(p):
    return abs(p[..., 1] - h*(1 - (p[..., 0]/a)**2))


# Gradient against differences of the energy
rng = np.random.default_rng(3)
for p in rng.uniform([-0.12, -0.03], [0.12, 0.08], (8, 2)):
    numeric = [(energy(p + 1e-6*u) - energy(p - 1e-6*u))/2e-6
               for u in np.eye(2)]
    assert np.allclose(numeric, gradient(p), rtol=1e-6, atol=1e-5)

# Exact saddle, its Hessian, and the lowest pass found by flooding a grid
b = B/(4*A)
saddle = np.array([a*b, h*(1 - b*b)])
exact = barrier_formula(A, B)
reverse = barrier_formula(A, -B)
assert abs(energy(saddle) - exact) < 1e-12
assert abs(energy(saddle) - energy(finish) - reverse) < 1e-12
assert np.linalg.norm(gradient(saddle)) < 1e-9
H_saddle, H_well = hessian(saddle), hessian(start)
lam_s, vec_s = np.linalg.eigh(H_saddle)
lam_w = np.linalg.eigvalsh(H_well)
assert lam_s[0] < 0 < lam_s[1] and lam_w[0] > 0
assert np.isclose(np.prod(lam_s), -4*A*(1 - b*b)*K/a**2, rtol=1e-6)
assert np.isclose(np.prod(lam_w), 8*A*(1 + b)*K/a**2, rtol=1e-6)
gx, gy = np.linspace(-0.15, 0.15, 401), np.linspace(-0.05, 0.11, 401)
surface = energy(np.stack(np.meshgrid(gx, gy, indexing="ij"), axis=-1))
cells = [(abs(gx - q[0]).argmin(), abs(gy - q[1]).argmin())
         for q in (start, finish)]
low, high = 1.0, 6.0
for _ in range(24):
    level = (low + high)/2
    pools = label(surface <= level)[0]
    if pools[cells[0]] == pools[cells[1]] > 0:
        high = level
    else:
        low = level
flood = high
assert abs(flood - exact) < 5e-4  # finite grid spacing

# Steepest-descent path from the saddle
branches = []
unstable = vec_s[:, 0]*np.sign(vec_s[0, 0])
for sign, end in ((-1, start), (1, finish)):
    flow = solve_ivp(lambda t, p: -gradient(p), (0, 0.04),
                     saddle + sign*1e-5*unstable, rtol=1e-8, atol=1e-12,
                     t_eval=np.linspace(0, 0.04, 8001))
    assert flow.success and np.linalg.norm(flow.y[:, -1] - end) < 1e-5
    branches.append(flow.y.T)
descent = np.vstack(branches)


def distance_from_descent(R):
    return max(np.sqrt(((descent - p)**2).sum(1).min()) for p in R[1:-1])


# Nudged bands without and with a climbing image
spring_neb, step_neb = 1000.0, 6e-5
scan = {}
for n in (4, 5, 6, 7, 8, 12, 25):
    plain, count_plain = relax(straight_band(n), spring_neb, step_neb)
    top = energy(plain[1:-1]).argmax()
    climbed, count_climb = relax(plain, spring_neb, step_neb, climber=top)
    gap = exact - energy(plain).max()
    bound = abs(lam_s[0])*link_lengths(plain).max()**2/8
    assert -1e-6 < gap < 1.1*bound  # margin for curvature and anharmonicity
    found = climbed[top + 1]
    assert np.linalg.norm(found - saddle) < 1e-7
    assert abs(energy(found) - exact) < 1e-8
    assert np.linalg.eigvalsh(hessian(found))[0] < 0
    for R in (plain, climbed):
        assert polyline_maximum(R) > exact - 1e-4  # finite sampling
    scan[n] = (plain, climbed, top, gap, bound, count_plain, count_climb)
plain, climbed, top, gap, bound, count_plain, count_climb = scan[6]
tangent = upwind_tangents(climbed)[top]
angle = np.degrees(np.arccos(min(1.0, abs(tangent @ unstable))))
assert angle < 45
path_error = {n: distance_from_descent(scan[n][1]) for n in (6, 25)}
assert path_error[25] < 0.5*path_error[6]

# Climbing dynamics with the tangent held at a chosen angle
amplification = {}
for degrees in (40, 50):
    c, s = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))
    t = np.array([[c, -s], [s, c]]) @ unstable
    p = saddle + np.array([1e-6, 0.0])
    for _ in range(2000):
        g = gradient(p)
        p = p + 1e-5*(-g + 2*(g @ t)*t)
    amplification[degrees] = np.linalg.norm(p - saddle)/1e-6
assert amplification[40] < 0.1 and amplification[50] > 10

# Plain elastic bands: neither force is projected
elastic = []
for k in (10.0, 300.0, 1000.0, 3000.0, 1e4, 1e7):
    R, _ = relax(straight_band(6), k, 1/(6000 + 4*k), False, False)
    i = energy(R).argmax()
    elastic.append((k, energy(R[i]), polyline_maximum(R), floor_offset(R[i]),
                    link_lengths(R).max()))
    assert elastic[-1][2] > exact - 1e-4
straight = barrier_formula(A + K*h*h/2, B)
assert elastic[0][1] < exact < elastic[-1][1]
assert abs(elastic[-1][2] - straight) < 0.02  # large but finite spring

# Restore one fault at a time
k_half = 5000.0
half = {}
for name, flags in (("full spring", (True, False)),
                    ("full true force", (False, True))):
    R, _ = relax(straight_band(6), k_half, 1/(6000 + 4*k_half), *flags)
    i = energy(R).argmax()
    links = link_lengths(R)
    half[name] = (energy(R[i]), floor_offset(R[i]), links.max()/links.min())
cut, slide = half["full spring"], half["full true force"]
assert cut[0] > exact and slide[1] < 0.5*cut[1]
assert slide[2] > cut[2] + 0.1

# Harmonic rate and classical configuration integrals
kB = const.k/const.e
T = celsius + const.zero_Celsius
mass = mass_number*const.atomic_mass


def omega(lam):
    return np.sqrt(abs(lam)*const.e*1e18/mass)


def harmonic_rate(temp):
    nu = np.prod(omega(lam_w))/(2*np.pi*omega(lam_s[1]))
    return nu*np.exp(-exact/(kB*temp))


def integral_rate(temp):
    x, y = np.linspace(-0.17, saddle[0], 701), np.linspace(-0.08, 0.12, 701)
    grid = np.stack(np.meshgrid(x, y, indexing="ij"), axis=-1)
    well = np.exp(-energy(grid)/(kB*temp)).sum()*(x[1]-x[0])*(y[1]-y[0])
    q = np.linspace(-0.06, 0.06, 2001)
    line = saddle + q[:, None]*vec_s[:, 1]
    gate = np.exp(-(energy(line) - exact)/(kB*temp)).sum()*(q[1] - q[0])
    speed = np.sqrt(const.k*temp/(2*np.pi*mass))*1e9
    return speed*gate/well*np.exp(-exact/(kB*temp))


rate = harmonic_rate(T)
anharmonic = integral_rate(T)/rate
cold_ratio = integral_rate(T/4)/harmonic_rate(T/4)
assert abs(anharmonic - 1) < 0.02
assert abs(cold_ratio - 1) < abs(anharmonic - 1)

# Quantum harmonic corrections, with independent sums and an integral
u_w = const.hbar*omega(lam_w)/(const.k*T)
u_s = const.hbar*omega(lam_s)/(const.k*T)
for u in (*u_w, u_s[1]):
    levels = np.exp(-u*(np.arange(400) + 0.5)).sum()
    assert np.isclose(levels, 1/(2*np.sinh(u/2)), rtol=1e-10)
tunnel = (u_s[0]/2)/np.sin(u_s[0]/2)
integral = quad(lambda e: np.exp(-e)/(1 + np.exp(-2*np.pi*e/u_s[0])),
                -40, 40, points=[0], limit=200)[0]
assert np.isclose(integral, tunnel, rtol=1e-6)
vibration = (np.prod(np.sinh(u_w/2)/(u_w/2))
             / (np.sinh(u_s[1]/2)/(u_s[1]/2)))
crossover = const.hbar*omega(lam_s[0])/(2*np.pi*const.k)

print(f"A, B: {A:.3f}, {B:.3f} eV; K: {K:.0f} eV/nm^2")
print(f"a, h: {a:.3f}, {h:.3f} nm; b: {b:.5f}")
print(f"saddle x, y: {saddle[0]:.6f}, {saddle[1]:.6f} nm")
print(f"exact forward barrier: {exact:.6f} eV")
print(f"exact reverse barrier: {reverse:.6f} eV")
print(f"final-site energy: {energy(finish):.4f} eV")
print(f"flooded-grid barrier: {flood:.5f} eV")
print(f"saddle curvatures: {lam_s[0]:.2f}, {lam_s[1]:.2f} eV/nm^2")
print(f"well curvatures: {lam_w[0]:.2f}, {lam_w[1]:.2f} eV/nm^2")
print(f"descent path, max y-offset from floor: "
      f"{floor_offset(descent).max():.5f} nm")
print(f"NEB spring: {spring_neb:.0f} eV/nm^2; step: {step_neb:.1e} nm^2/eV")
print(f"6 images: plain NEB steps {count_plain}, climbing steps {count_climb}")
print(f"6 images: plain NEB barrier {energy(plain).max():.6f} eV")
print(f"6 images: climbing barrier {energy(climbed[top+1]):.6f} eV")
print(f"climbing tangent to unstable direction: {angle:.2f} degrees")
print("climbing band: image, x (nm), y (nm), energy (eV)")
for i, p in enumerate(climbed):
    print(f"  {i}  {p[0]:9.5f}  {p[1]:8.5f}  {energy(p):8.5f}")
print("images, plain NEB deficit (eV), spacing estimate (eV), CI error (eV)")
for n, row in scan.items():
    error = abs(energy(row[1][row[2] + 1]) - exact)
    print(f"  {n:2d}  {row[3]:.5f}  {row[4]:.5f}  {error:.1e}")
print(f"max distance from descent path, 6 and 25 images: "
      f"{path_error[6]:.5f}, {path_error[25]:.5f} nm")
print(f"displacement ratio, tangent at 40 and 50 degrees: "
      f"{amplification[40]:.2e}, {amplification[50]:.2e}")
print("elastic: k (eV/nm^2), top image, line max (eV), offset, max link (nm)")
for row in elastic:
    print(f"  {row[0]:.0e}  {row[1]:.4f}  {row[2]:.4f}  "
          f"{row[3]:.5f}  {row[4]:.5f}")
print(f"straight-line barrier: {straight:.5f} eV")
print(f"one fault restored at k = {k_half:.0f} eV/nm^2:")
for name, row in half.items():
    print(f"  {name}: top {row[0]:.4f} eV, offset {row[1]:.5f} nm, "
          f"link ratio {row[2]:.3f}")
print(f"temperature: {T:.2f} K; kBT: {kB*T:.5f} eV; mass: {mass_number:.0f} u")
print(f"harmonic prefactor: {rate*np.exp(exact/(kB*T))/1e12:.3f} THz")
print(f"harmonic hop rate: {rate:.3e} 1/s")
print(f"rate factor from plain NEB deficit: {np.exp(gap/(kB*T)):.3f}")
print(f"classical anharmonic rate factor: {anharmonic:.5f}")
print(f"quantum vibration, tunnelling factors: {vibration:.4f}, {tunnel:.4f}")
print(f"tunnelling crossover temperature: {crossover:.1f} K")
print(f"rate factor for a 0.1 eV lower barrier: {np.exp(0.1/(kB*T)):.3f}")
print(f"rate factor if 28 u moves too: "
      f"{np.sqrt(mass_number/(mass_number + 28)):.3f}")
print(f"rate factor, 3 host modes 10% softer at saddle: {0.9**-3:.3f}")
print("done: every assertion held")
```

Printed output:

```
A, B: 2.300, 0.300 eV; K: 2000 eV/nm^2
a, h: 0.096, 0.050 nm; b: 0.03261
saddle x, y: 0.003130, 0.049947 nm
exact forward barrier: 2.504890 eV
exact reverse barrier: 2.104890 eV
final-site energy: 0.4000 eV
flooded-grid barrier: 2.50488 eV
saddle curvatures: -996.44, 2001.54 eV/nm^2
well curvatures: 752.52, 5479.25 eV/nm^2
descent path, max y-offset from floor: 0.00822 nm
NEB spring: 1000 eV/nm^2; step: 6.0e-05 nm^2/eV
6 images: plain NEB steps 927, climbing steps 449
6 images: plain NEB barrier 2.422699 eV
6 images: climbing barrier 2.504890 eV
climbing tangent to unstable direction: 0.45 degrees
climbing band: image, x (nm), y (nm), energy (eV)
  0   -0.09600   0.00000  -0.00000
  1   -0.07799   0.02291   0.31061
  2   -0.05384   0.03920   1.15442
  3   -0.02590   0.04748   2.09960
  4    0.00313   0.04995   2.50489
  5    0.03921   0.04398   1.91761
  6    0.07185   0.02747   0.85755
  7    0.09600   0.00000   0.40000
images, plain NEB deficit (eV), spacing estimate (eV), CI error (eV)
   4  0.18036  0.25139  0.0e+00
   5  0.00524  0.17633  4.4e-16
   6  0.08219  0.13002  0.0e+00
   7  0.00530  0.10000  4.4e-16
   8  0.04330  0.07919  4.4e-16
  12  0.01492  0.03821  4.4e-16
  25  0.00546  0.00962  4.4e-16
max distance from descent path, 6 and 25 images: 0.00155, 0.00057 nm
displacement ratio, tangent at 40 and 50 degrees: 6.09e-03, 2.07e+02
elastic: k (eV/nm^2), top image, line max (eV), offset, max link (nm)
  1e+01  0.4009  4.9045  0.00001  0.19008
  3e+02  0.9221  3.3455  0.00250  0.14063
  1e+03  2.1814  2.7618  0.00950  0.07758
  3e+03  2.7121  2.7446  0.01480  0.04483
  1e+04  3.0586  3.1838  0.02487  0.03404
  1e+07  4.8436  4.9973  0.04893  0.02744
straight-line barrier: 5.00234 eV
one fault restored at k = 5000 eV/nm^2:
  full spring: top 2.6470 eV, offset 0.01437 nm, link ratio 1.060
  full true force: top 2.4300 eV, offset 0.00017 nm, link ratio 1.628
temperature: 723.15 K; kBT: 0.06232 eV; mass: 16 u
harmonic prefactor: 17.739 THz
harmonic hop rate: 6.192e-05 1/s
rate factor from plain NEB deficit: 3.739
classical anharmonic rate factor: 0.99519
quantum vibration, tunnelling factors: 1.1215, 1.0285
tunnelling crossover temperature: 94.2 K
rate factor for a 0.1 eV lower barrier: 4.976
rate factor if 28 u moves too: 0.603
rate factor, 3 host modes 10% softer at saddle: 1.372
done: every assertion held
```
